\section*{Trapping a heavy molecule on a light lattice}

\textbf{Student.} A CO$_2$ molecule of mass 44.009~amu falls on a graphene channel whose carbon atoms have mass 12.011~amu. The molecule is heavier than the atom it hits, so it keeps moving inward after the collision. How can that one collision decide between trapping and escape?

\textbf{Lecturer.} It can, once we say what turns the molecule round. Let me fix the model first. The molecule is a structureless particle of mass $m$. It moves along the surface normal and hits one surface atom of mass $M$ head-on. The atom is at rest, and it is free in the sense that its neighbours give it no impulse during the contact. Velocities count as positive towards the surface, and $\mu=m/M$.

Far from the surface the molecule has kinetic energy $E$ and potential energy zero. At the point of contact its potential energy is $-D$, with $D>0$. The attraction comes from the channel and its support as a whole, which we treat as immobile, so $D$ is a static well for the molecule.

\textbf{Student.} And the turning round?

\textbf{Lecturer.} That is a separate premise for $\mu>1$: the rest of the sheet and its support send the molecule back to the contact point with its kinetic energy unchanged. For $\mu<1$ the collision itself reverses the molecule. In both cases the energy given to the struck atom passes into the lattice and does not return to the molecule. I call the molecule trapped if it fails to leave the well on this first way out. The claim is that the atom takes the fraction
\begin{equation}
\alpha=\frac{4\mu}{(1+\mu)^2}
\label{eq:alpha}
\end{equation}
of the kinetic energy at impact, and that for $\mu\neq1$ trapping occurs when
\begin{equation}
E<E_c=\frac{\alpha D}{1-\alpha}=\frac{4\mu D}{(1-\mu)^2}.
\label{eq:Ec}
\end{equation}

\subsection*{First derivation: conservation laws}

\textbf{Lecturer.} Let the molecule arrive at the contact with velocity $u$ and leave it with velocity $w$, while the atom acquires velocity $V$. In an elastic collision momentum and kinetic energy are conserved:
\begin{equation}
mu=mw+MV,\qquad \tfrac12mu^2=\tfrac12mw^2+\tfrac12MV^2 .
\label{eq:cons}
\end{equation}
Move the molecule's terms to one side:
\begin{equation}
m(u-w)=MV,\qquad m(u-w)(u+w)=MV^2 .
\end{equation}

\textbf{Student.} You are about to divide the second by the first. That fails if $V=0$.

\textbf{Lecturer.} The root $V=0$ gives $w=u$, which means that no collision took place. We discard it, and the division gives $V=u+w$. Inserting this in $\mu(u-w)=V$ yields
\begin{equation}
w=\frac{\mu-1}{\mu+1}\,u,\qquad V=\frac{2\mu}{1+\mu}\,u .
\label{eq:wV}
\end{equation}
For our pair $\mu=3.66$, so $w=0.571\,u$ and $V=1.57\,u$. Your first remark is confirmed: $w$ is positive, and the molecule still moves inward. The atom runs ahead of it, because $V-w=u>0$.

The fraction of energy transferred is
\begin{equation}
\alpha=\frac{MV^2}{mu^2}=\frac1\mu\,\frac{4\mu^2}{(1+\mu)^2}=\frac{4\mu}{(1+\mu)^2},
\end{equation}
and the fraction kept is
\begin{equation}
1-\alpha=\frac{w^2}{u^2}=\left(\frac{\mu-1}{\mu+1}\right)^2 .
\label{eq:keep}
\end{equation}
Here $\alpha=0.674$.

\textbf{Student.} I would expect a heavier molecule to hand over more. It pushes harder.

\textbf{Lecturer.} It gives the atom more speed, but the speed has a ceiling. Equation~\eqref{eq:wV} gives $V<2u$, so the atom's energy stays below $\tfrac12M(2u)^2$. Divided by $\tfrac12mu^2$, this bound is $4/\mu$, which falls as the molecule gets heavier. The slope shows where the rise ends:
\begin{equation}
\frac{d\alpha}{d\mu}=\frac{4(1-\mu)}{(1+\mu)^3}.
\label{eq:slope}
\end{equation}
The transfer grows up to $\mu=1$, where $\alpha=1$, and declines beyond. Replacing $\mu$ by $1/\mu$ leaves $\alpha$ unchanged, so a heavy projectile on a light atom loses the same fraction as a light projectile on a heavy atom with the inverse ratio.

\textbf{Student.} Then the threshold is quick. The molecule comes in with $E$, keeps $(1-\alpha)E$, and is trapped if that is less than $D$. So $E_c=D/(1-\alpha)$.

\textbf{Lecturer.} Your $E$ is the energy far away, but the collision happens at the bottom of the well. There the kinetic energy is $E+D$, and the fraction $\alpha$ is taken from all of it. After the collision and the turn the molecule has kinetic energy $(1-\alpha)(E+D)$ and potential energy $-D$. If their sum is negative, the molecule cannot reach the region of zero potential. If the sum is positive and the potential nowhere exceeds zero on the way out, it escapes. The condition for trapping is therefore
\begin{equation}
(1-\alpha)(E+D)<D .
\label{eq:cond}
\end{equation}
For $\alpha<1$ this can be solved for $E$:
\begin{equation}
E<\frac{D}{1-\alpha}-D=\frac{\alpha D}{1-\alpha}.
\end{equation}
Insert \eqref{eq:alpha} and \eqref{eq:keep}; the factors $(1+\mu)^2$ cancel, and $4\mu D/(1-\mu)^2$ remains. That is \eqref{eq:Ec}.

\textbf{Student.} So my version is too large by $D$. Does that change a verdict?

\textbf{Lecturer.} Take an assumed well depth of $D=0.2$~eV. Then $E_c=0.413$~eV, while your formula gives 0.613~eV. A molecule with $E=0.6$~eV lies between the two. It strikes with 0.800~eV and keeps 0.261~eV, which exceeds $D$, so it leaves. Your version would have trapped it. A molecule with $E=0.3$~eV strikes with 0.500~eV and keeps 0.163~eV, less than $D$, so it is trapped.

\textbf{Student.} At $\mu=1$ the formula divides by zero.

\textbf{Lecturer.} Go back to \eqref{eq:cond}, which involves no division. With $\alpha=1$ it reads $0<D$, and that holds for every $E$. The molecule stops at the bottom of the well, so this model has no finite threshold at equal masses.

\subsection*{Second derivation: equations of motion}

\textbf{Student.} You put elasticity in by hand. I would rather see the forces act and find out what the molecule keeps.

\textbf{Lecturer.} Then we choose forces and integrate Newton's equations, without using \eqref{eq:cons} or an energy balance. The attraction is a constant force $f$ towards the surface, acting in a layer of thickness $b$ in front of the contact point. Outside this layer it vanishes. The well depth is the work needed to pull the molecule across the layer, $D=fb$.

The molecule enters the layer with speed $v_0$, where $E=\tfrac12mv_0^2$. Its acceleration is $f/m$, and it crosses the layer in a time $\tau$ given by
\begin{equation}
b=v_0\tau+\frac{f\tau^2}{2m}
\quad\Rightarrow\quad
\tau=\frac mf\left(\sqrt{v_0^2+\frac{2fb}{m}}-v_0\right).
\end{equation}
The other root of the quadratic is negative. The speed at contact is
\begin{equation}
u=v_0+\frac{f\tau}{m}=\sqrt{v_0^2+\frac{2D}{m}} .
\label{eq:u}
\end{equation}

\textbf{Student.} Now the collision itself.

\textbf{Lecturer.} Let $x$ and $y$ be the displacements of molecule and atom since first touch, and $s=x-y$ the compression. While $s>0$, a linear repulsion of stiffness $k$ acts between them, and no other force acts on either:
\begin{equation}
m\ddot x=-ks,\qquad M\ddot y=ks .
\label{eq:newton}
\end{equation}
Divide by the masses and subtract:
\begin{equation}
\ddot s=-\omega^2s,\qquad \omega^2=k\left(\frac1m+\frac1M\right)=\frac{k(m+M)}{mM}.
\end{equation}
At $t=0$ we have $s=0$ and $\dot s=u$, so
\begin{equation}
s(t)=\frac u\omega\sin\omega t .
\end{equation}
The compression returns to zero at $t=\pi/\omega$, and the contact ends there. The impulse delivered to the atom is
\begin{equation}
J=\int_0^{\pi/\omega}ks\,dt=\frac{2ku}{\omega^2}=\frac{2mM}{m+M}\,u .
\label{eq:J}
\end{equation}

\textbf{Student.} The stiffness has dropped out.

\textbf{Lecturer.} Yes. A stiffer contact has a larger force and a shorter duration, and the two effects cancel in $J$. The final velocities follow from the impulse:
\begin{equation}
V=\frac JM=\frac{2\mu}{1+\mu}\,u,\qquad
w=u-\frac Jm=\frac{\mu-1}{\mu+1}\,u .
\label{eq:w2}
\end{equation}
The atom's kinetic energy $J^2/(2M)$, divided by $\tfrac12mu^2$, is
\begin{equation}
\alpha=\frac{J^2}{mMu^2}=\frac{4mM}{(m+M)^2}=\frac{4\mu}{(1+\mu)^2}.
\end{equation}
The molecule keeps the fraction $w^2/u^2=(\mu-1)^2/(\mu+1)^2$. The two fractions add up to one, so elasticity comes out as a result of the linear repulsion.

\textbf{Student.} Could they touch again straight away? The molecule is still moving inward.

\textbf{Lecturer.} At the end of the contact $\dot s=u\cos\pi=-u$, so the gap opens at speed $u$. With both bodies free it keeps opening. What happens next is the premise we fixed at the start: the atom gives its energy to the lattice, and the rest of the structure returns the molecule to the contact point with speed $|w|$, now directed outward.

On the way out the force $f$ slows it down. Its height above the contact point is
\begin{equation}
z(t)=|w|\,t-\frac{ft^2}{2m}.
\end{equation}
If the layer were thick enough, the molecule would come to rest at $t=m|w|/f$, at the height
\begin{equation}
z_{\max}=\frac{mw^2}{2f}.
\end{equation}
It turns back inside the layer if $z_{\max}<b$. Using $D=fb$ together with \eqref{eq:u} and \eqref{eq:w2}, we get
\begin{equation}
\frac{z_{\max}}b=\frac{mw^2}{2D}
=\left(\frac{\mu-1}{\mu+1}\right)^2\frac{E+D}{D}<1 .
\label{eq:height}
\end{equation}
For $\mu\neq1$ we solve for $E$:
\begin{equation}
E<D\,\frac{(\mu+1)^2-(\mu-1)^2}{(\mu-1)^2}=\frac{4\mu D}{(1-\mu)^2}=E_c .
\end{equation}

\textbf{Student.} And for the two molecules from before?

\textbf{Lecturer.} At $E=0.3$~eV the ratio $z_{\max}/b$ is 0.816, so the molecule falls back. At 0.6~eV it is 1.31. The molecule would need more than the available layer to stop, so it crosses the edge and leaves. The verdicts agree with the first derivation.

\subsection*{What each route assumes}

\textbf{Student.} I suspect the second route is the first in disguise. Newton's third law is sitting in \eqref{eq:newton}, and it implies momentum conservation.

\textbf{Lecturer.} It does, so both routes rest on equal and opposite contact forces. They differ in what else they put in and in what they get out.

The first route assumes that the collision conserves kinetic energy. It needs no formula for the contact force and no shape for the well. It uses the potential at two places, zero far away and $-D$ at contact, and it requires that the potential nowhere exceeds zero on the path between them. It says nothing about how long the contact lasts.

The second route assumes a definite force law: a linear repulsion during compression and a constant attraction in a layer of thickness $b$. The attraction is switched off during the contact. From these it derives the elasticity, the contact time $\pi/\omega$ and the height at which a trapped molecule turns back. Since $k$ and $b$ cancel from $E_c$, the threshold holds for every positive value of either.

\textbf{Student.} Both routes need the lossless turn when $\mu>1$. Suppose the turn costs energy as well.

\textbf{Lecturer.} Let it take a fraction $\lambda$ of the kinetic energy left after the collision, with $0<\lambda<1$. Condition \eqref{eq:cond} becomes $(1-\lambda)(1-\alpha)(E+D)<D$, and the threshold becomes
\begin{equation}
E_\lambda=\frac{D}{(1-\lambda)(1-\alpha)}-D>E_c .
\end{equation}
A molecule with $E<E_c$ is then still trapped, and some faster ones are trapped too. So for $\mu>1$ the value $E_c$ is the lowest threshold among turns that add no energy to the molecule.

\textbf{Student.} My last objection is to $M$. Carbon atoms in a sheet are bonded, so why should one atom recoil alone?

\textbf{Lecturer.} That is a premise of both routes, and you can test how much hangs on it. Suppose instead that a rigid patch of $n$ atoms recoils, free to move along the normal but unable to tilt. Both derivations go through with $M$ replaced by $nM$, so $\mu$ is replaced by $\mu/n$.

\textbf{Student.} A heavier target should take less energy, so the threshold should fall.

\textbf{Lecturer.} That holds if the molecule is lighter than the target to begin with. Here we start at $\mu>1$, and a larger $n$ first brings the masses closer together. By \eqref{eq:slope} and the symmetry under $\mu\to1/\mu$, the transfer exceeds its single-atom value as long as $\mu/n$ lies between $1/\mu$ and $\mu$, that is, for
\begin{equation}
1<n<\mu^2 .
\end{equation}
For our pair $\mu^2=13.4$. With an assumed patch of six atoms the mass ratio is 0.611, and the threshold rises from 0.413~eV to 3.22~eV at the same well depth.

\textbf{Student.} So the threshold depends on the recoiling mass as well as on the well depth.

\textbf{Lecturer.} Yes. At a fixed mass ratio $E_c$ is proportional to $D$. The factor in front, $4\mu/(1-\mu)^2$, is set by which mass recoils, and it grows without bound as that mass approaches the mass of the molecule.